The Blakemore approximation: carrier density and the diffusivity-to-mobility ratio

**Question**

Electrons occupy one isotropic parabolic conduction band of effective mass m, with spin degeneracy 2, in equilibrium at temperature T. Define

η = (E_F − E_c)/k_BT, u = n/Nc, Nc = 2(m k_BT/2πħ²)^{3/2},

where E_F is the Fermi level, E_c the band edge and n the electron density. The Blakemore approximation is

u_B = 1/(e^{−η} + γ), γ = 0.27.

Electron–electron interaction and disorder are neglected until part (f). The elementary charge is q > 0.

**(a) Express u exactly as an integral over energy, and find du/dη.**

*Answer.* Let f be the Fermi function. Counting plane-wave states gives

n = 2∫d³k/(2π)³ f = (1/π²)∫₀^∞ k² f dk.

Measure energy from the band edge, ħ²k²/2m = k_BT x. Then k = (2mk_BT/ħ²)^{1/2} x^{1/2}, so

k² dk = ½(2mk_BT/ħ²)^{3/2} √x dx.

The prefactor is related to Nc by (2mk_BT/ħ²)^{3/2} = (4π)^{3/2} Nc/2. Therefore n/Nc has the coefficient (4π)^{3/2}/(4π²) = 2/√π:

u = F_{1/2}(η) = (2/√π)∫₀^∞ √x f dx, f = 1/(1 + e^{x−η}).

Since f depends on x − η, ∂f/∂η = −∂f/∂x. Integrate by parts; the boundary term √x f vanishes at both ends:

du/dη = (2/√π)∫₀^∞ √x (−∂f/∂x) dx = (1/√π)∫₀^∞ x^{−1/2} f dx ≡ F_{−1/2}(η).

**(b) Find the leading relative error of u_B at low density, then test the approximation numerically at fixed η.**

*Answer.* Put z = e^η. For z < 1, expand f = ze^{−x} − z²e^{−2x} + z³e^{−3x} − … and use ∫₀^∞ √x e^{−jx} dx = √π/(2j^{3/2}):

F_{1/2} = z − z²/√8 + z³/√27 − …

The approximation expands as

u_B = z/(1 + γz) = z − γz² + …

Dividing the two series gives

u_B/F_{1/2} − 1 = (1/√8 − γ)z + … ≈ 0.084 e^η.

The approximation therefore starts slightly too high. For large η it must end too low, because u_B tends to 1/γ while F_{1/2} grows without limit.

For the numerical test, substitute x = t² in the Fermi integral, which removes the square root, and apply the trapezoidal rule:

| η | exact u | u_B | error relative to exact |
|---|---|---|---|
| −4 | 0.0182 | 0.0182 | +0.15 % |
| −2 | 0.1293 | 0.1306 | +0.98 % |
| 0 | 0.7651 | 0.7874 | +2.91 % |
| 1 | 1.576 | 1.568 | −0.50 % |
| 2 | 2.824 | 2.467 | −12.6 % |
| 3 | 4.488 | 3.127 | −30.3 % |

A numerical search puts the largest positive error, 2.92 %, at η = −0.09 and the zero of the error at η = 0.93, where u = 1.504. The error reaches −3 % at η = 1.28, where the exact u is 1.88, and −10 % at η = 1.83. The approximation is thus good to 3 % in density up to η ≈ 1.28.

**(c) Derive the ratio of diffusivity D to mobility μ for any u(η). Apply it to u_B and locate any singularity.**

*Answer.* Take a slowly varying electrostatic potential φ(x), where x is now position, and a uniform temperature. The field is ℰ = −dφ/dx, and E_c = −qφ + constant, so dE_c/dx = qℰ. The electron current density is

J = qnμℰ + qD dn/dx.

In equilibrium J = 0 and E_F is constant, so dη/dx = −qℰ/k_BT and

dn/dx = (dn/dη)(−qℰ/k_BT).

Insert this in J = 0 and cancel qℰ:

nμ = D (q/k_BT) dn/dη.

Hence

D/μ = (k_BT/q) g, g = u/(du/dη).

The same ratio applies to small departures from equilibrium. Strong fields that heat the carriers are outside its range.

For the Blakemore form,

du_B/dη = e^{−η}/(e^{−η} + γ)² = u_B² e^{−η},

so g_B = 1/(u_B e^{−η}). Inverting the definition gives e^{−η} = 1/u_B − γ, hence u_B e^{−η} = 1 − γu_B and

g_B = 1/(1 − γu_B).

This diverges as u_B → 1/γ = 3.70. The limit is approached only as η → ∞, since u_B < 1/γ at every finite η. For u > 1/γ the inversion would require e^{−η} < 0, so no Fermi level exists. The formula for g_B then returns a negative number without meaning.

**(d) Show that the divergence is absent from the exact ratio, and explain where it comes from.**

*Answer.* From (a), the exact ratio is

g = F_{1/2}(η)/F_{−1/2}(η).

The integrand of F_{−1/2} is positive, so F_{−1/2} > 0 and F_{1/2} increases strictly with η. It starts from zero at η → −∞. It is also unbounded: for η > 0, f ≥ ½ wherever x ≤ η, so

F_{1/2} ≥ (2/√π)·½·∫₀^η √x dx = 2η^{3/2}/(3√π).

Every finite density therefore belongs to one finite η, at which the denominator is positive and g is finite. Solving F_{1/2}(η) = 1/γ numerically gives η = 2.56 and g = 2.19, at the density where g_B diverges.

The cause appears when u_B is rewritten by multiplying numerator and denominator by 1/γ:

u_B = (1/γ)/(1 + e^{−η}/γ) = (1/γ)/(1 + e^{x₀−η}), x₀ = −ln γ = 1.31.

This is the Fermi occupation of Nc/γ states per volume, all at the single energy 1.31 k_BT above the band edge. The approximation has replaced a band that continues upward by a finite store of states.

For independent levels, the number variance is the sum of f(1 − f), and f(1 − f) = ∂f/∂η. Thus

g = ⟨N⟩/Var N.

For a single energy this is 1/(1 − f), with f = γu_B. As the store fills, the number can no longer fluctuate, the model gas becomes incompressible, and g_B diverges. In the parabolic band there are partly filled states at any density (around the Fermi level once it lies in the band), so the variance stays positive.

No positive γ cures this: a smaller value only moves the divergence to higher density, and γ = 0 gives back the nondegenerate result g = 1 at every density. The value 1/√8, which makes the low-density error in (b) vanish at leading order, moves the divergence down to u = √8 ≈ 2.83.

**(e) Find the low- and high-density limits of g. Compare g_B with g at equal density, and explain why a good density can give a poor ratio.**

*Answer.* Write a = 1/√8 and b = 1/√27. Since du/dη = z du/dz,

g = (1 − az + bz² − …)/(1 − 2az + 3bz² − …).

The reciprocal of the denominator is 1 + 2az + (4a² − 3b)z² + …, so

g = 1 + az + (2a² − 2b)z² + …

Inverting u = z − az² + … gives z = u + au² + …, and therefore

g = 1 + au + (3a² − 2b)u² + … = 1 + 0.35355u − 0.00990u² + …

The Blakemore ratio expands as 1 + 0.27u + 0.0729u² + …. Its linear term is too small, while its quadratic term has the wrong sign.

At high density f approaches a step at x = η, so

u → 4η^{3/2}/(3√π), du/dη → 2η^{1/2}/√π,

g → (2/3)η = (2/3)(3√π u/4)^{2/3}.

The true ratio does grow without limit, but as n^{2/3}, with no divergence at finite density. At equal density the numerical values are:

| u | exact g | g_B |
|---|---|---|
| 0.5 | 1.174 | 1.156 |
| 1.0 | 1.344 | 1.370 |
| 2.0 | 1.671 | 2.174 |
| 3.0 | 1.982 | 5.263 |
| 3.5 | 2.133 | 18.18 |
| 3.7 | 2.192 | 1000 |

Below the divergence, the error of g_B relative to g is at its lowest, −1.65 %, at u = 0.40. It crosses zero at u = 0.81 and reaches +10 % at u = 1.45.

To see why, write u_B = F_{1/2}(1 + δ) at the same η. Since 1/g = d ln u/dη,

1/g_B = 1/g + d ln(1 + δ)/dη.

The ratio depends on the slope of the density error as well as on the density. At u = 1.504 the error δ is zero but falling, so 1/g_B is too small. There g_B = 1/(1 − 0.27 × 1.504) = 1.68, while the series gives g ≈ 1.51: an error of about 11 % where the density is correct. At η = 1.28, where the density error has reached only −3 %, g_B is 20.8 % too large at equal η, and 24.5 % too large when compared at the equal density u = 1.88.

**(f) Evaluate both ratios for n-type GaAs at 300 K with n = 1.5 × 10¹⁸ cm⁻³. Judge whether effects outside the band model could rescue the Blakemore value.**

*Answer.* Rough parameters are m = 0.067 electron masses, relative permittivity 12.9 and μ = 2500 cm²/Vs. They give k_BT = 25.85 meV and Nc = 4.35 × 10¹⁷ cm⁻³. The false divergence lies at

n = Nc/γ = 1.61 × 10¹⁸ cm⁻³,

which is within the doping range of contact layers. For the stated density u = 3.447, and

g_B = 1/(1 − 0.27 × 3.447) = 14.4.

Solving the exact relation numerically gives g = 2.117. At the same density and mobility:

| | exact Fermi integral | Blakemore |
|---|---|---|
| E_F − E_c | 62 meV | 101 meV |
| D/μ | 54.7 mV | 373 mV |
| D | 137 cm²/s | 932 cm²/s |

For a given density gradient, the Blakemore form overstates the diffusion current by a factor of 6.8. So close to the divergence this factor is very sensitive to the rough mass: m = 0.066 gives 9.7, m = 0.065 gives about 18, and m = 0.063 moves the divergence to 1.47 × 10¹⁸ cm⁻³, below the stated density, while the exact g only moves from 2.12 to 2.22. The remaining numbers use m = 0.067. At 2 × 10¹⁸ cm⁻³ its formula returns −107 mV, against 63 mV from the Fermi integral. With the mass held fixed, Nc varies as T^{3/2}, so the false divergence moves to 2.1 × 10¹⁷ cm⁻³ at 77 K and 2.5 × 10¹⁸ cm⁻³ at 400 K.

Real GaAs departs from the ideal parabolic band. The following estimates hold n at 1.5 × 10¹⁸ cm⁻³; percentages are relative to g = 2.117.

- **Nonparabolicity.** With E(1 + αE) = ħ²k²/2m, E measured from the band edge and a rough α = 0.6 eV⁻¹, integration over k gives g = 1.98, a change of −6.6 %.
- **L valleys.** Placed 0.29 eV higher with a density-of-states mass of 0.56, both rough, they change g by −0.2 %.
- **Exchange.** At zero temperature it shifts the chemical potential by μ_x = −q²k_F/(4π²ε) = −12.6 meV, where k_F = (3π²n)^{1/3} and ε is the permittivity. Because μ_x varies as n^{1/3}, it adds μ_x/(3k_BT) = −0.16 to g, or −7.7 %. The zero-temperature formula is only a rough guide here: unscreened first-order exchange evaluated at 300 K gives −0.22, or about −10 %.
- **Random donors.** Take screened potentials with λ² = εk_BTg/(q²n), so λ = 5.1 nm. Summing the variance over random donors of density n gives an rms edge fluctuation (q²/4πε)(2πnλ)^{1/2} = 24.5 meV. Averaging the density over a Gaussian of this width, held fixed, changes g by +4.2 %; letting the width follow λ as the Fermi level moves gives roughly +5.7 %. With only about 0.8 donor per screening sphere the real distribution is skewed rather than Gaussian, and sampling randomly placed donors at fixed λ gives about +3.8 %. This treats the edge as locally defined, although λ is shorter than the Fermi wavelength of 17.7 nm, so it probably overstates the effect: to second order in the fixed potential, the wave-vector-dependent (Lindhard) response gives about +2.6 % against +4.6 % for the local response. Only the sign and a size of a few per cent should be read from this estimate.

With the zero-temperature exchange shift, these estimates together give g ≈ 1.9, about 10 % below the ideal-band value; with the 300 K shift they give g ≈ 1.84, about 13 % below. Correlation, screening of the exchange, and a quantum treatment of the disorder are left out. Donor freeze-out is not expected: n^{1/3}a_B = 1.17, with a_B the donor Bohr radius, lies well above the rough Mott value of 0.25. None of the estimated effects brings the ratio near 14.4.

At this density the Fermi integrals should therefore be used for D/μ. The two-term series from (e) is a simple substitute here: it gives 1 + 1.219 − 0.118 = 2.10, within 1 % of the ideal-band result. It should not be carried to much higher density, since its negative quadratic term eventually makes it fall while the exact high-density limit rises.

Numerical values quoted here were computed with a short program.
